# Octupoles and the field-dependent quadrupolar transition of CeB$_6$: a mean-field model: a numerical check

```python
# Gamma8 two-sublattice mean-field model (Ce3+, J=5/2), B along [001], SI units.
# H_Z = +h Jz, h = g muB B; antiferro couplings KQ (Oyz,Ozx,Oxy) and KO (tau_y = Txyz*2/(9 sqrt5)).
# Result under test: with a=7h/6, b=2h/3, chi0=tanh(b/kT)/b, m=-tanh(a/kT), T_Q solves
#   chi0*lam=1, lam=(KQ+KO)/2+sqrt((KQ-KO)^2/4+m^2 KQ KO);
#   low field kT_Q=KQ+(h^2/KQ)[(49/36)KO/(KQ-KO)-4/27], rising iff KO/KQ>16/163;
#   the Oyz/Ozx channel has kT=KQ-(49/108)h^2/KQ and leads at low field only for KO/KQ<-11/38;
#   closure at Bc=3(KQ+KO)/(2 g muB). q=<Oxy>, t=<tau_y> are staggered order parameters.
# The independent side uses explicit matrices, Kubo sums, iteration and minimisation.
import numpy as np
from itertools import permutations
from scipy.constants import k as kB, physical_constants, e as qe
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exprel, logsumexp

muB = physical_constants['Bohr magneton'][0]
J, L, S = 2.5, 3, 0.5
g = 1 + (J*(J+1) + S*(S+1) - L*(L+1))/(2*J*(J+1))
gm = g*muB

# ---- operators from J=5/2 matrices ----
ms = np.arange(J, -J-1, -1)
Jp = np.diag(np.sqrt(J*(J+1) - ms[1:]*(ms[1:]+1)), 1).astype(complex)
Jx, Jy, Jz = (Jp+Jp.T)/2, (Jp-Jp.T)/2j, np.diag(ms).astype(complex)
quad = lambda A, B: np.sqrt(3)/2*(A@B + B@A)
Txyz6 = np.sqrt(15)/6*sum(A@B@C for A, B, C in permutations([Jx, Jy, Jz]))
ket = lambda m: np.eye(6)[int(round(J-m))]
P = np.array([np.sqrt(5/6)*ket(2.5)+np.sqrt(1/6)*ket(-1.5),
              np.sqrt(5/6)*ket(-2.5)+np.sqrt(1/6)*ket(1.5), ket(0.5), ket(-0.5)]).T
Vc = sum(np.linalg.matrix_power(A, 4) for A in (Jx, Jy, Jz))
ev = np.linalg.eigvalsh(Vc)
e8 = (P.T@Vc@P)[0, 0].real
assert np.allclose(Vc@P, e8*P) and np.sum(abs(ev-e8) < 1e-9) == 4
proj = lambda A: P.T@A@P
sx = np.array([[0, 1], [1, 0]]); sy = np.array([[0, -1j], [1j, 0]]); sz = np.diag([1, -1]); I2 = np.eye(2)
Jz8, T8 = proj(Jz), proj(Txyz6)
Oyz, Ozx, Oxy = proj(quad(Jy, Jz)), proj(quad(Jz, Jx)), proj(quad(Jx, Jy))
Za, Zb = 7/6*np.kron(I2, sz), 2/3*np.kron(sz, sz)
assert np.allclose(Jz8, Za+Zb)
for O, s in ((Oyz, sx), (Ozx, sy), (Oxy, sz)):
    assert np.allclose(O, np.kron(sy, s))
tnorm = np.sqrt(np.trace(T8@T8).real/4)
assert np.allclose(T8, 9*np.sqrt(5)/2*np.kron(sy, I2))
U = expm(-1j*np.pi*Jy)
trev = lambda A: U@A.conj()@U.conj().T
assert np.allclose(trev(quad(Jx, Jy)), quad(Jx, Jy)) and np.allclose(trev(Txyz6), -Txyz6)
Tn = T8/tnorm
ops = [Oyz, Ozx, Oxy, Tn]
ALL, XY, YZ = [0, 1, 2, 3], [2, 3], [0, 1]   # channels: everything, (Oxy,Txyz), (Oyz,Ozx)

# ---- numerical side ----
def thermal(H, T):
    E, V = np.linalg.eigh(H)
    p = np.exp(-(E-E[0])/(kB*T))
    return E, V, p/p.sum()
def avg(H, T, olist=ops):
    E, V, p = thermal(H, T)
    rho = (V*p)@V.conj().T
    return np.array([np.sum(rho.T*O).real for O in olist])
def kubo(H, T):
    E, V, p = thermal(H, T)
    be = 1/(kB*T)
    W = be*np.maximum.outer(p, p)*exprel(-be*abs(np.subtract.outer(E, E)))
    A = [V.conj().T@O@V for O in ops]
    mean = np.array([p@np.diag(X).real for X in A])
    return np.array([[np.sum(W*X*Y.T).real for Y in A] for X in A]) - be*np.outer(mean, mean)
def stab(B, T, KQ, KO, Z=Jz8, idx=ALL):
    M = (-kubo(gm*B*Z, T)@np.diag([KQ, KQ, KQ, KO]))[np.ix_(idx, idx)]
    w, v = np.linalg.eig(np.block([[0*M, M], [M, 0*M]]))
    i = np.argmax(w.real)
    return w[i].real, v[:, i]
def TQ_num(B, KQ, KO, Z=Jz8, idx=ALL):
    return brentq(lambda T: stab(B, T, KQ, KO, Z, idx)[0]-1, 0.01, 20, xtol=1e-14)
def f_num(q, t, B, T, KQ, KO):
    E = np.linalg.eigvalsh(gm*B*Jz8 - KQ*q*Oxy - KO*t*Tn)
    return 0.5*KQ*q*q + 0.5*KO*t*t - kB*T*logsumexp(-E/(kB*T))
rng = np.random.default_rng(1)
def iterate(B, T, KQ, KO):
    K = (KQ, KQ, KQ, KO)
    H = lambda o: gm*B*Jz8 + sum(k*x*O for k, x, O in zip(K, o, ops))
    b = rng.uniform(-1, 1, 4)
    for _ in range(5000):
        a = avg(H(b), T); bn = avg(H(a), T)
        done = abs(bn-b).max() < 1e-13
        b = bn
        if done:
            break
    return (a, b) if a[2] >= 0 else (b, a)

# ---- closed forms ----
def chi0(B, T):
    c = 2*gm*B/(3*kB*T)
    return (np.tanh(c)/c if c > 0 else 1.0)/(kB*T)
mz = lambda B, T: -np.tanh(7*gm*B/(6*kB*T))
lam = lambda m, KQ, KO: (KQ+KO)/2 + np.sqrt((KQ-KO)**2/4 + m*m*KQ*KO)
def TQ(B, KQ, KO):
    return brentq(lambda T: chi0(B, T)*lam(mz(B, T), KQ, KO)-1, 0.01, 20, xtol=1e-14)
def curve(x, KQ, KO):
    kT = lam(np.tanh(7*x/6), KQ, KO)*np.tanh(2*x/3)/(2*x/3)
    return x*kT/gm, kT/kB
ratio_tq = lambda B, T, KQ, KO: mz(B, T)*chi0(B, T)*KQ/(1-chi0(B, T)*KO)
curv = lambda KQ, KO: gm**2/(kB*KQ)*(49/36*KO/(KQ-KO) - 4/27)
curv_yz = lambda KQ: -gm**2/(kB*KQ)*49/108
def f4(B, T, KQ, KO):
    be = 1/(kB*T); c = be*2*gm*B/3; m = mz(B, T); r = ratio_tq(B, T, KQ, KO)
    s = np.array([1, -1]); p = (1+s*m)/2; w = (be*(s*KQ+KO*r))**2
    g1, g2 = np.tanh(c)/(2*c), (c-np.tanh(c))/(4*c**3)
    return kB*T/2*(g1**2*(p@w)**2 - g2*(p@w**2))

KQ = 3.0*kB; KO = 0.8*KQ

# susceptibilities: finite difference = Kubo = closed form
for B, T in ((1., 3.), (5., 4.), (12., 1.5)):
    H0 = gm*B*Jz8; d = 1e-4*kB
    fd = np.array([(avg(H0-d*O, T)-avg(H0+d*O, T))/(2*d) for O in ops]).T
    c0, m, a = chi0(B, T), mz(B, T), 7*gm*B/6
    cf = np.diag([-m/a, -m/a, c0, c0]); cf[2, 3] = cf[3, 2] = m*c0
    assert abs(fd-cf).max() < 1e-6*c0 and abs(kubo(H0, T)-cf).max() < 1e-12*c0
    assert fd[0, 0] < fd[2, 2]

# transition line, soft mode, bound, parametric curve
for r in (0.0, 0.05, 0.5, 0.8, 1.0):
    K2 = r*KQ; Bc_r = 1.5*(KQ+K2)/gm
    for fr in (0.05, 0.3, 0.6, 0.9, 0.99):
        B = fr*Bc_r; Tn_ = TQ_num(B, KQ, K2)
        assert abs(Tn_-TQ(B, KQ, K2)) < 1e-9 and kB*Tn_ < KQ+K2
        v = stab(B, Tn_, KQ, K2)[1]; v = v/v[2]
        assert abs(v[3]-ratio_tq(B, Tn_, KQ, K2)) < 1e-7
        assert abs(v[:4]+v[4:]).max() < 1e-7 and abs(v[:2]).max() < 1e-7
        if r == 0:
            assert abs(v[3]-mz(B, Tn_)) < 1e-7 and Tn_ < KQ/kB
    Bc_n = brentq(lambda B: stab(B, 0.01, KQ, K2)[0]-1, 1, 40, xtol=1e-12)
    assert abs(Bc_n-Bc_r) < 1e-8
    for x in np.linspace(0.05, 30, 200):
        assert f4(*curve(x, KQ, K2), KQ, K2) > 0
    Bx, Tx = curve(1.3, KQ, K2)
    assert abs(TQ_num(Bx, KQ, K2)-Tx) < 1e-9

# low-field law (tolerance covers the B^4 term), threshold, crossover, degenerate slope
dB = 0.01
curv_num = lambda K2, idx=ALL: (TQ_num(dB, KQ, K2, Jz8, idx)-TQ_num(0., KQ, K2, Jz8, idx))/dB**2
for r in (-0.2, 0.0, 0.05, 0.3, 0.8):
    assert abs(curv_num(r*KQ)/curv(KQ, r*KQ)-1) < 1e-3
assert abs(curv_num(-0.5*KQ, XY)/curv(KQ, -0.5*KQ)-1) < 1e-3   # Oxy channel keeps its law
assert abs(curv_num(-0.5*KQ)/curv_yz(KQ)-1) < 1e-3             # but Oyz/Ozx order first there
assert curv_num(-0.5*KQ) < curv_num(-0.2*KQ) < curv_num(0.) < 0
r_thr = brentq(lambda r: curv_num(r*KQ), 0.01, 0.5, xtol=1e-10)
assert abs(r_thr-16/163) < 1e-5
T_yz = TQ_num(dB, KQ, 0., Jz8, YZ)
r_cross = brentq(lambda r: TQ_num(dB, KQ, r*KQ, Jz8, XY)-T_yz, -0.6, 0., xtol=1e-10)
assert abs(r_cross+11/38) < 1e-4
slope = (TQ_num(1e-3, KQ, KQ)-TQ_num(0., KQ, KQ))/1e-3
assert abs(slope/(7*gm/(6*kB))-1) < 1e-3

# separate roles of the two Zeeman terms
Bs = np.arange(0., 7.)
Ta = [TQ_num(B, KQ, KO, Za) for B in Bs]
Tb = [TQ_num(B, KQ, KO, Zb, XY) for B in Bs]
assert np.all(np.diff(Ta) > 0) and np.all(np.diff(Tb) < 0)
assert abs(TQ_num(5., KQ, KO, Zb)-KQ/kB) < 1e-9   # Oyz commutes with the b-term
assert abs(TQ_num(80., KQ, KO, Za)-(KQ+KO)/kB) < 1e-6

# maximum of the line
def peak(K2):
    x = minimize_scalar(lambda x: -curve(x, KQ, K2)[1], bounds=(0.05, 5), method='bounded',
                        options={'xatol': 1e-10}).x
    Bm, Tm = curve(x, KQ, K2)
    assert abs(TQ_num(Bm, KQ, K2)-Tm) < 1e-9
    assert TQ_num(Bm-0.05, KQ, K2) < Tm and TQ_num(Bm+0.05, KQ, K2) < Tm
    return Bm, Tm
peaks = [peak(r*KQ) for r in (0.3, 0.5, 0.8, 1.0)]
assert np.all(np.diff([p[1] for p in peaks]) > 0)
Bm, Tm = peaks[2]

# Landau gain from relaxing t, and quartic term (tolerances cover higher orders)
B0 = 5.0; T0 = TQ(B0, KQ, KO); q0 = 1e-2
res = minimize_scalar(lambda t: f_num(q0, t, B0, T0, KQ, KO)/kB, bounds=(-0.1, 0.1),
                      method='bounded', options={'xatol': 1e-10})
gain_num = (res.fun*kB-f_num(q0, 0, B0, T0, KQ, KO))/q0**2
c0, m0 = chi0(B0, T0), mz(B0, T0)
gain = -0.5*(m0*c0*KQ)**2*KO/(1-c0*KO)
assert abs(gain_num/gain-1) < 1e-3 and abs(res.x/q0/ratio_tq(B0, T0, KQ, KO)-1) < 1e-3
stiff = 0.5*KQ*(1-c0*KQ)
stiff_num = (f_num(q0, 0, B0, T0, KQ, KO)-f_num(0, 0, B0, T0, KQ, KO))/q0**2
assert abs(stiff_num/stiff-1) < 1e-3 and abs((stiff_num+gain_num)/gain) < 1e-3
for B in (1., 5., 12.):
    T = TQ(B, KQ, KO); r = ratio_tq(B, T, KQ, KO)
    a4 = lambda e: (f_num(e, r*e, B, T, KQ, KO)-f_num(0, 0, B, T, KQ, KO))/e**4
    assert abs((4*a4(0.03)-a4(0.06))/3/f4(B, T, KQ, KO)-1) < 1e-3

# full nonlinear two-sublattice solutions from random starts
for B in (2., 5., 8.):
    T = TQ(B, KQ, KO)
    for _ in range(3):
        a, b = iterate(B, 1.03*T, KQ, KO)
        assert max(abs(a).max(), abs(b).max()) < 1e-8
        a, b = iterate(B, 0.97*T, KQ, KO)
        assert a[2] > 0.05 and a[3] < 0 and abs(a+b).max() < 1e-8 and abs(a[:2]).max() < 1e-8

# ordered state at B0, T1: closed two-level equations and energy budget
T1 = 3.0; be = 1/(kB*T1)
a, b = iterate(B0, T1, KQ, KO); q, t = a[2], a[3]
s = np.array([1, -1]); xs = s*KQ*q+KO*t; Es = np.hypot(2*gm*B0/3, xs)
w = np.exp(-be*s*7*gm*B0/6)*np.cosh(be*Es)
ty = w/w.sum()*xs*np.tanh(be*Es)/Es
assert abs(s@ty-q) < 1e-9 and abs(ty.sum()-t) < 1e-9
assert abs(iterate(B0, T1, KQ, 0.)[0]).max() < 1e-8
Ho, Hd = gm*B0*Jz8-KQ*q*Oxy-KO*t*Tn, gm*B0*Jz8
ent = lambda H: -kB*np.sum(thermal(H, T1)[2]*np.log(thermal(H, T1)[2]))
dZ = gm*B0*(avg(Ho, T1, [Jz8])[0]-avg(Hd, T1, [Jz8])[0])
EQ, EO, dTS = -0.5*KQ*q*q, -0.5*KO*t*t, -T1*(ent(Ho)-ent(Hd))
dF = EQ+EO+dZ+dTS
assert abs(dF-(f_num(q, t, B0, T1, KQ, KO)-f_num(0, 0, B0, T1, KQ, KO))) < 1e-8*kB
assert dF < 0 < dF-EO

print(f"g = {g:.6f}; g muB = {gm:.5e} J/T; g muB/kB = {gm/kB:.5f} K/T")
print(f"Txyz/tau_y = {tnorm:.5f}")
print(f"KQ = {KQ:.4e} J, KO = {KO:.4e} J, KO/KQ = {KO/KQ:.2f}")
print(f"T_Q(0) = {TQ_num(0., KQ, KO):.4f} K; bound (KQ+KO)/kB = {(KQ+KO)/kB:.4f} K")
print(f"curvature, octupole part = {gm**2/(kB*KQ)*49/36*KO/(KQ-KO):.5f} K/T^2")
print(f"curvature, transverse part = {curv(KQ, 0.):.5f} K/T^2")
print(f"curvature total = {curv(KQ, KO):.5f} K/T^2 (numerical {curv_num(KO):.5f})")
print(f"curvature, Oyz/Ozx channel = {curv_yz(KQ):.5f} K/T^2 (numerical {curv_num(0., YZ):.5f})")
print(f"threshold KO/KQ numerical = {r_thr:.6f}; 16/163 = {16/163:.6f}")
print(f"Oxy-Oyz crossover KO/KQ numerical = {r_cross:.5f}; -11/38 = {-11/38:.5f}")
print(f"slope at KO=KQ = {7*gm/(6*kB):.5f} K/T (numerical {slope:.5f})")
for B in (1., 2., 3., 5., 7., 10., 13.):
    T = TQ_num(B, KQ, KO)
    z = f"{TQ_num(B, KQ, 0.):.4f} K" if B < 1.5*KQ/gm else "no order"
    print(f"B = {B:4.1f} T: T_Q = {T:.4f} K, t/q = {ratio_tq(B, T, KQ, KO):.4f}; KO=0: {z}")
print(f"maximum T_Q = {Tm:.4f} K at B = {Bm:.3f} T; ratio to T_Q(0) = {Tm*kB/KQ:.4f}")
print(f"KO=KQ: maximum ratio = {peaks[3][1]*kB/KQ:.4f} at B = {peaks[3][0]:.3f} T")
print(f"Bc = {1.5*(KQ+KO)/gm:.3f} T; Bc(KO=0) = {1.5*KQ/gm:.3f} T")
print(f"B = {B0:.0f} T, Oxy channel: only a-term {Ta[5]:.4f} K; only b-term {Tb[5]:.4f} K")
print(f"--- at B = {B0:.0f} T, T = T_Q = {T0:.4f} K ---")
print(f"h = {gm*B0:.4e} J, a = {7*gm*B0/6:.4e} J, b = {2*gm*B0/3:.4e} J")
print(f"m = {m0:.4f}, chi0 = {c0:.4e} 1/J, lambda = {lam(m0, KQ, KO):.4e} J")
print(f"chi0 KQ = {c0*KQ:.4f}, chi0 KO = {c0*KO:.4f}, chi_yz KQ = {-m0*6*KQ/(7*gm*B0):.4f}")
print(f"stiffness per q^2 = {stiff:.4e} J; octupole gain per q^2 = {gain:.4e} J")
print(f"quartic coefficient per q^4 = {f4(B0, T0, KQ, KO):.4e} J")
print(f"--- at B = {B0:.0f} T, T = {T1:.0f} K, per site, ordered minus disordered ---")
print(f"q = {q:.4f}, t = {t:.4f}, <Txyz> = {t*tnorm:.4f}")
print(f"quadrupole energy = {EQ:.4e} J; octupole energy = {EO:.4e} J")
print(f"Zeeman change = {dZ:.4e} J; -T dS = {dTS:.4e} J")
print(f"dF = {dF:.4e} J = {dF/qe*1e6:.2f} micro-eV")
print(f"dF of same state without octupole energy = {dF-EO:.4e} J")
print("all assertions hold")
```

Running it gives:

```
g = 0.857143; g muB = 7.94915e-24 J/T; g muB/kB = 0.57575 K/T
Txyz/tau_y = 10.06231
KQ = 4.1419e-23 J, KO = 3.3136e-23 J, KO/KQ = 0.80
T_Q(0) = 3.0000 K; bound (KQ+KO)/kB = 5.4000 K
curvature, octupole part = 0.60160 K/T^2
curvature, transverse part = -0.01637 K/T^2
curvature total = 0.58523 K/T^2 (numerical 0.58514)
curvature, Oyz/Ozx channel = -0.05013 K/T^2 (numerical -0.05013)
threshold KO/KQ numerical = 0.098160; 16/163 = 0.098160
Oxy-Oyz crossover KO/KQ numerical = -0.28947; -11/38 = -0.28947
slope at KO=KQ = 0.67171 K/T (numerical 0.67155)
B =  1.0 T: T_Q = 3.3016 K, t/q = -0.6570; KO=0: 2.9836 K
B =  2.0 T: T_Q = 3.6402 K, t/q = -0.8188; KO=0: 2.9333 K
B =  3.0 T: T_Q = 3.8977 K, t/q = -0.8856; KO=0: 2.8464 K
B =  5.0 T: T_Q = 4.2149 K, t/q = -0.9451; KO=0: 2.5329 K
B =  7.0 T: T_Q = 4.3151 K, t/q = -0.9721; KO=0: 1.8535 K
B = 10.0 T: T_Q = 4.0699 K, t/q = -0.9915; KO=0: no order
B = 13.0 T: T_Q = 3.0486 K, t/q = -0.9993; KO=0: no order
maximum T_Q = 4.3151 K at B = 6.992 T; ratio to T_Q(0) = 1.4384
KO=KQ: maximum ratio = 1.5957 at B = 7.808 T
Bc = 14.068 T; Bc(KO=0) = 7.816 T
B = 5 T, Oxy channel: only a-term 4.4405 K; only b-term 2.5329 K
--- at B = 5 T, T = T_Q = 4.2149 K ---
h = 3.9746e-23 J, a = 4.6370e-23 J, b = 2.6497e-23 J
m = -0.6623, chi0 = 1.6088e+22 1/J, lambda = 6.2160e-23 J
chi0 KQ = 0.6663, chi0 KO = 0.5331, chi_yz KQ = 0.5916
stiffness per q^2 = 6.9100e-24 J; octupole gain per q^2 = -6.9100e-24 J
quartic coefficient per q^4 = 6.2907e-24 J
--- at B = 5 T, T = 3 K, per site, ordered minus disordered ---
q = 0.8036, t = -0.7886, <Txyz> = -7.9352
quadrupole energy = -1.3374e-23 J; octupole energy = -1.0303e-23 J
Zeeman change = 4.8594e-25 J; -T dS = 1.8811e-23 J
dF = -4.3797e-24 J = -27.34 micro-eV
dF of same state without octupole energy = 5.9238e-24 J
all assertions hold
```
